# Exponential Attenuation of Remote-Charge Scattering in a Two-Dimensional Channel: verification in Python

```python
"""
Result under test: a plane of fixed charge at distance d from a thin channel
gives a squared in-plane Fourier potential proportional to exp(-2 q d).
For independent unit charges of areal density N in permittivity kappa:
    <|V(q)|^2>/area = N * (2 pi / (kappa q))^2 * exp(-2 q d)   (atomic units)
Symbols: q in-plane wavevector, k electron wavevector, m effective mass,
q_s screening wavevector 2m/kappa, tau momentum relaxation time,
mobility = tau/m. The program also tests the mobility that follows and sizes
effects left out of the thin-channel model.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import jn_zeros, j0, iv, modstruve, gammainc

pi = np.pi
BOHR_M = sc.physical_constants["Bohr radius"][0]
NM = 1e-9 / BOHR_M
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
PER_CM2 = (BOHR_M * 100) ** 2
MOBILITY_UNIT = sc.e * BOHR_M**2 / sc.hbar * 1e4
KELVIN = sc.k / sc.e / HARTREE_EV


def close(value, reference, tolerance):
    assert abs(value / reference - 1) < tolerance, (value, reference)


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


# Cubic map concentrates angular nodes at small scattering angles.
t_nodes, t_weights = gauss(0, 1, 200)
theta = pi * t_nodes**3
theta_weights = 3 * pi * t_nodes**2 * t_weights


def remote(q, d, eps, q_s):
    return 2 * pi * np.exp(-q * d) / (eps * (q + q_s))


def relaxation_rate(k, mass, density, squared_potential):
    q = 2 * k * np.sin(theta / 2)
    integrand = squared_potential(q) * 2 * np.sin(theta / 2) ** 2
    return mass * density / pi * np.sum(theta_weights * integrand)


# Direct transform of the Coulomb potential, alternating tail accelerated.
for d in (0.5, 1.0, 3.0):
    edges = np.r_[0, jn_zeros(0, 40)]
    pieces = []
    for a, b in zip(edges[:-1], edges[1:]):
        r, w = gauss(a, b, 40)
        pieces.append(np.sum(w * r * j0(r) / np.sqrt(r * r + d * d)))
    partial = np.cumsum(pieces)[9:]
    while len(partial) > 1:
        partial = (partial[1:] + partial[:-1]) / 2
    close(2 * pi * partial[0], remote(1.0, d, 1.0, 0.0), 1e-6)

# An irregular neutral pattern of line charges, summed in real space.
x = np.arange(64) / 64
images = np.arange(-2000, 2001)
spectra = []
for z in (0.1, 0.3):
    potential = np.zeros(64)
    for charge, place in ((3, 0.0), (-5, 0.2), (2, 0.5)):
        offset = x[:, None] - place - images[None, :]
        potential -= charge * np.log(offset**2 + z * z).sum(axis=1)
    spectra.append(np.abs(np.fft.fft(potential)) ** 2)
for n in (1, 2, 3):
    close(spectra[1][n] / spectra[0][n], np.exp(-2 * 2 * pi * n * 0.2), 1e-3)


def layered_potential(d, above, between, below, response=0.0, top=12.0):
    """Finite-difference Poisson solution at the channel, for q = 1."""
    h = 0.005
    z = np.arange(-2400, round(top / h) + 1) * h
    mid = (z[1:] + z[:-1]) / 2
    eps = np.where(mid > d, above, np.where(mid > 0, between, below))
    left, right = eps[:-1], eps[1:]
    inner = z[1:-1]
    channel = np.argmin(abs(inner))
    bands = np.zeros((3, len(inner)))
    bands[1] = (left + right) * (1 / h + h / 2)
    bands[1, channel] += 4 * pi * response
    bands[0, 1:] = -right[:-1] / h
    bands[2, :-1] = -left[1:] / h
    source = np.zeros(len(inner))
    source[np.argmin(abs(inner - d))] = 4 * pi
    return solve_banded((1, 1), bands, source)[channel]


def spacer_potential(q, d, e1, e2, e3):
    bottom = e2 * (e1 + e3) * np.cosh(q * d)
    bottom += (e2**2 + e1 * e3) * np.sinh(q * d)
    return 4 * pi * e2 / (q * bottom)


def gated_potential(q, d, gap, eps, q_s):
    image = -np.expm1(-2 * q * gap)
    kernel = -np.expm1(-2 * q * (d + gap))
    return 2 * pi * np.exp(-q * d) * image / (eps * (q + q_s * kernel))


for d in (0.5, 1.5):
    close(layered_potential(d, 2, 2, 2), remote(1, d, 2, 0), 1e-4)
    close(layered_potential(d, 2, 2, 2, 0.4),
          remote(1, d, 2, 2 * pi * 0.4 / 2), 1e-4)
    close(layered_potential(d, 2, 2, 5), remote(1, d, 3.5, 0), 1e-4)
    close(layered_potential(d, 20, 3.9, 11.7),
          spacer_potential(1, d, 20, 3.9, 11.7), 1e-4)
    close(layered_potential(d, 2, 2, 2, 0.4, d + 0.5),
          gated_potential(1, d, 0.5, 2, 2 * pi * 0.4 / 2), 1e-4)

# Static response of the two-dimensional gas, for m = k_F = 1.
for q in (0.6, 1.7):
    integral = quad(lambda s: np.sqrt(1 - s * s), -1, 1,
                    weight="cauchy", wvar=-q / 2)[0]
    close(2 * integral / (pi**2 * q), 1 / pi, 1e-5)
beyond = quad(lambda s: np.sqrt(1 - s * s) / (s + 1.3), -1, 1)[0]
assert 2 * beyond / (pi**2 * 2.6) < 0.9 / pi

# Golden rule as an explicit sum over final states with a broadened delta.
axis = (np.arange(-300, 300) + 0.5) * 0.004
kx, ky = np.meshgrid(axis, axis)
k_final = np.hypot(kx, ky)
width = 0.01
delta = np.exp(-((k_final**2 / 2 - 0.5) / width) ** 2 / 2)
delta /= width * np.sqrt(2 * pi)
v_squared = remote(np.hypot(kx - 1, ky), 0.5, 1, 1) ** 2
explicit = np.sum(v_squared * (1 - kx / k_final) * delta)
explicit *= 0.004**2 / (2 * pi)
close(explicit, relaxation_rate(1, 1, 1, lambda q: remote(q, 0.5, 1, 1)**2),
      0.01)  # tolerance covers the finite width of the delta function

# Example inputs: round values in the regime of a GaAs/AlGaAs channel.
mass, kappa, kappa_barrier = 0.067, 12.9, 12.0
density_cm2, donor_cm2 = 5e11, 5e11
spacer_nm, gate_gap_nm, temperature_K = 10.0, 20.0, 4.0
barrier_eV, gap_eV, breakdown_MVcm = 0.25, 1.5, 0.4
phonon_eV, kappa_fast = 0.036, 10.9
n_e, n_d = density_cm2 * PER_CM2, donor_cm2 * PER_CM2
d0, gap = spacer_nm * NM, gate_gap_nm * NM
k_f = np.sqrt(2 * pi * n_e)
e_f = k_f**2 / (2 * mass)
q_s = 2 * mass / kappa


def mobility(squared_potential):
    rate = relaxation_rate(k_f, mass, n_d, squared_potential)
    return MOBILITY_UNIT / (mass * rate)


def thin_mobility(d, screening=q_s):
    return mobility(lambda q: remote(q, d, kappa, screening) ** 2)


def asymptotic_mobility(d):
    return MOBILITY_UNIT * 8 * (k_f * d) ** 3 / (pi * n_d)


arg = 4 * k_f * d0
bare_rate = 2 * pi**2 * mass * n_d / (kappa * k_f) ** 2
bare_rate *= iv(0, arg) - modstruve(0, arg)
close(thin_mobility(d0, 0.0), MOBILITY_UNIT / (mass * bare_rate), 1e-6)
far = 2000 / k_f
close(thin_mobility(far), asymptotic_mobility(far), 0.005)
base = thin_mobility(d0)

# Finite thickness: variational function z exp(-b z / 2).


def subband_energy(b):
    kinetic = quad(lambda u: (1 - u / 2)**2 * np.exp(-u), 0, 60)[0]
    kinetic *= b**2 / (4 * mass)
    field = quad(lambda u: (1 - gammainc(3, u)) ** 2, 0, 60)[0] / b
    return kinetic + 2 * pi * n_e / kappa * field


b_fh = (33 * pi * mass * n_e / (2 * kappa)) ** (1 / 3)
found = minimize_scalar(subband_energy, bounds=(b_fh / 5, b_fh * 5),
                        method="bounded", options={"xatol": 1e-9})
close(found.x, b_fh, 1e-4)


def source_factor(q):
    return (1 + q / b_fh) ** -3


def screening_factor(q):
    s = q / b_fh
    return (8 + 9 * s + 3 * s * s) / (8 * (1 + s) ** 3)


def profile(u):
    return u * u * np.exp(-u) / 2


for s in (0.4, 1.5):
    single = quad(lambda u: profile(u) * np.exp(-s * u), 0, 60)[0]
    close(single, source_factor(s * b_fh), 1e-6)
    double = 2 * dblquad(lambda v, u: profile(u) * profile(v)
                         * np.exp(-s * (u - v)), 0, 45, 0, lambda u: u)[0]
    close(double, screening_factor(s * b_fh), 1e-5)
thick = mobility(lambda q: (2 * pi * np.exp(-q * d0) * source_factor(q)
                 / (kappa * (q + q_s * screening_factor(q)))) ** 2)

mean_kappa = (kappa + kappa_barrier) / 2
mismatch = mobility(lambda q: remote(q, d0, mean_kappa,
                                     2 * mass / mean_kappa) ** 2)
gated = mobility(lambda q: gated_potential(q, d0, gap, kappa, q_s) ** 2)

# Structure factors from simulated positions; lengths in N**(-1/2).
rng = np.random.default_rng(7)
count = 200
box = np.sqrt(count)
vectors = np.array([(i, j) for i in range(0, 13) for j in range(-12, 13)
                    if (i > 0 or j > 0) and i * i + j * j <= 144])
vectors = vectors * 2 * pi / box
lengths = np.hypot(vectors[:, 0], vectors[:, 1])


def structure_factor(minimum_spacing, configurations=100):
    total = np.zeros(len(vectors))
    for _ in range(configurations):
        points = np.empty((count, 2))
        placed = 0
        while placed < count:
            trial = rng.random(2) * box
            if minimum_spacing > 0 and placed:
                gaps = points[:placed] - trial
                gaps -= box * np.round(gaps / box)
                if np.min((gaps**2).sum(axis=1)) < minimum_spacing**2:
                    continue
            points[placed] = trial
            placed += 1
        phases = np.exp(-1j * points @ vectors.T)
        total += np.abs(phases.sum(axis=0)) ** 2 / count
    return total / configurations


close(structure_factor(0.0).mean(), 1.0, 0.03)  # statistical tolerance
spacing_fraction = 0.6
correlated = structure_factor(spacing_fraction)
bins = np.floor(lengths / 0.45).astype(int)
used = np.unique(bins)
bin_q = np.array([lengths[bins == i].mean() for i in used])
bin_s = np.array([correlated[bins == i].mean() for i in used])
ordered = mobility(lambda q: remote(q, d0, kappa, q_s) ** 2
                   * np.interp(q / np.sqrt(n_d), bin_q, bin_s))

# Thermal averaging with the long-wavelength finite-temperature screening.


def thermal_mobility(kelvin):
    kt = kelvin * KELVIN
    chemical = e_f + kt * np.log(-np.expm1(-e_f / kt))
    reduction = -np.expm1(-e_f / kt)

    def filling(mu):
        e, w = gauss(0, max(mu, 0) + 40 * kt, 600)
        return np.sum(w * 0.5 * (1 - np.tanh((e - mu) / (2 * kt))))

    step = 0.01 * kt
    slope = (filling(chemical + step) - filling(chemical - step)) / (2 * step)
    close(slope, reduction, 1e-3)
    low = max(1e-6 * e_f, chemical - 25 * kt)
    e, w = gauss(low, chemical + 30 * kt, 400)
    weight = w * e / (4 * kt * np.cosh((e - chemical) / (2 * kt)) ** 2)
    close(weight.sum(), e_f, 1e-3)
    times = np.array([1 / relaxation_rate(
        np.sqrt(2 * mass * energy), mass, n_d,
        lambda q: remote(q, d0, kappa, q_s * reduction) ** 2)
        for energy in e])
    return MOBILITY_UNIT * np.sum(weight * times) / weight.sum() / mass


cold, warm = thermal_mobility(temperature_K), thermal_mobility(300.0)

# Polar-optical absorption by a slow bulk electron at 300 K.
omega = phonon_eV / HARTREE_EV
occupation = 1 / np.expm1(omega / (300 * KELVIN))
coupling = 1 / kappa_fast - 1 / kappa
phonon_rate = occupation * coupling * np.sqrt(2 * mass * omega)
q_final = np.sqrt(2 * mass * omega)
q, w = gauss(0.5 * q_final, 1.5 * q_final, 1000)
spread = 0.01 * omega
shell = np.exp(-((q * q / (2 * mass) - omega) / spread) ** 2 / 2)
shell /= spread * np.sqrt(2 * pi)
matrix_squared = 2 * pi * omega * coupling / q**2
golden = 2 * pi * occupation * np.sum(
    w * 4 * pi * q**2 / (2 * pi) ** 3 * matrix_squared * shell)
close(golden, phonon_rate, 1e-3)
phonon_mobility = MOBILITY_UNIT / (mass * phonon_rate)

# Random potential: wavevector and real-space variances must agree.
q, wq = gauss(0, 30, 1000)
r, wr = gauss(0, 30, 400)
v_q = np.exp(-q) / (q + 2)
v_r = j0(np.outer(r, q)) @ (wq * q * v_q) / (2 * pi)
close(np.sum(wr * 2 * pi * r * v_r**2),
      np.sum(wq * q * v_q**2) / (2 * pi), 1e-3)
q, wq = gauss(0, 30 / d0, 1000)
variance = n_d * np.sum(wq * q * remote(q, d0, kappa, q_s)**2) / (2 * pi)
rms_meV = np.sqrt(variance) * HARTREE_EV * 1e3

field = density_cm2 * 1e4 * sc.e / (sc.epsilon_0 * kappa) / 1e8
field_au = 4 * pi * n_e / kappa * HARTREE_EV / BOHR_M / 1e8
close(field, field_au, 1e-6)
# Flat barrier from the band edge; the subband energy and the barrier's tilt,
# both left out here, make tunnelling through the spacer stronger.
decay = np.sqrt(2 * mass * barrier_eV / HARTREE_EV)
stack_qd = 0.5
stack = (spacer_potential(1, stack_qd, 20, 3.9, 11.7)
         / spacer_potential(1, 0, 20, 3.9, 11.7)) ** 2

print(f"effective mass (electron masses): {mass}")
print(f"permittivity channel, barrier: {kappa}, {kappa_barrier}")
print(f"electron density: {density_cm2:.1e} cm^-2")
print(f"ionised donor density: {donor_cm2:.1e} cm^-2")
print(f"spacer: {spacer_nm:.0f} nm; temperature: {temperature_K:.0f} K")
print(f"Fermi wavevector: {k_f * NM:.4f} nm^-1")
print(f"Fermi energy: {e_f * HARTREE_EV * 1e3:.2f} meV")
print(f"screening wavevector: {q_s * NM:.4f} nm^-1")
print(f"k_F d: {k_f * d0:.3f}; q_s d: {q_s * d0:.3f}")
for label, q in (("0.1 k_F", 0.1 * k_f), ("k_F", k_f), ("2 k_F", 2 * k_f)):
    print(f"exp(-2qd) at q = {label}: {np.exp(-2 * q * d0):.3e}")
bare = remote(k_f, d0, kappa, 0) * HARTREE_EV / NM**2
screened = remote(k_f, d0, kappa, q_s) * HARTREE_EV / NM**2
print(f"bare V(k_F), one charge: {bare:.4f} eV nm^2")
print(f"screened V(k_F), one charge: {screened:.4f} eV nm^2")
print(f"unscreened mobility, 10 nm: {thin_mobility(d0, 0):.3e} cm2/Vs")
for nm in (5, 10, 20, 40):
    d = nm * NM
    print(f"d = {nm} nm: screened mobility {thin_mobility(d):.3e} cm2/Vs")
    print(f"d = {nm} nm: asymptotic law {asymptotic_mobility(d):.3e} cm2/Vs")
print(f"mobility ratio 20 nm / 10 nm: {thin_mobility(2 * d0) / base:.2f}")
print(f"1/exp(-2qd) gain, 10 to 20 nm, q=2k_F: {np.exp(4*k_f*d0):.1f}")
print(f"relaxation time, 10 nm: "
      f"{base * 1e-4 * mass * sc.m_e / sc.e * 1e12:.3f} ps")
print(f"mean depth of thick channel: {3 / b_fh / NM:.2f} nm")
print(f"mobility with thickness: {thick:.3e} cm2/Vs")
print(f"thickness / thin ratio: {thick / base:.2f}")
print(f"barrier-permittivity ratio: {mismatch / base:.4f}")
print(f"gate above donors: {gate_gap_nm:.0f} nm")
print(f"gated / ungated mobility ratio: {gated / base:.3f}")
print(f"minimum donor spacing / N^(-1/2): {spacing_fraction}")
print(f"structure factor at smallest q: {bin_s[0]:.2f}")
print(f"correlated / random mobility ratio: {ordered / base:.2f}")
print(f"4 K / zero-temperature mobility: {cold / base:.4f}")
print(f"remote-charge mobility, 300 K: {warm:.3e} cm2/Vs")
print(f"phonon energy: {phonon_eV} eV; fast permittivity: {kappa_fast}")
print(f"polar-phonon estimate, 300 K: {phonon_mobility:.2e} cm2/Vs")
print(f"rms screened disorder: {rms_meV:.2f} meV")
print(f"rms disorder / Fermi energy: {rms_meV/(e_f*HARTREE_EV*1e3):.3f}")
print(f"spacer field: {field:.4f} MV/cm")
print(f"rough breakdown field (input): {breakdown_MVcm} MV/cm")
print(f"field / breakdown: {field / breakdown_MVcm:.3f}")
print(f"barrier height (input): {barrier_eV} eV")
print(f"tunnelling decay, flat barrier from band edge: {np.exp(-2 * decay * d0):.2e}")
print(f"Fermi energy / rough {gap_eV} eV gap: {e_f*HARTREE_EV/gap_eV:.4f}")
print("gate-stack permittivities HfO2, SiO2, Si: 20, 3.9, 11.7")
print(f"gate stack at qd = {stack_qd}: squared ratio {stack:.4f}")
print(f"uniform medium at same qd: {np.exp(-2 * stack_qd):.4f}")
print("all tests passed")
```

It prints:

```
effective mass (electron masses): 0.067
permittivity channel, barrier: 12.9, 12.0
electron density: 5.0e+11 cm^-2
ionised donor density: 5.0e+11 cm^-2
spacer: 10 nm; temperature: 4 K
Fermi wavevector: 0.1772 nm^-1
Fermi energy: 17.86 meV
screening wavevector: 0.1963 nm^-1
k_F d: 1.772; q_s d: 1.963
exp(-2qd) at q = 0.1 k_F: 7.015e-01
exp(-2qd) at q = k_F: 2.887e-02
exp(-2qd) at q = 2 k_F: 8.336e-04
bare V(k_F), one charge: 0.6724 eV nm^2
screened V(k_F), one charge: 0.3190 eV nm^2
unscreened mobility, 10 nm: 5.454e+03 cm2/Vs
d = 5 nm: screened mobility 2.101e+04 cm2/Vs
d = 5 nm: asymptotic law 5.386e+03 cm2/Vs
d = 10 nm: screened mobility 1.037e+05 cm2/Vs
d = 10 nm: asymptotic law 4.309e+04 cm2/Vs
d = 20 nm: screened mobility 6.018e+05 cm2/Vs
d = 20 nm: asymptotic law 3.447e+05 cm2/Vs
d = 40 nm: screened mobility 3.798e+06 cm2/Vs
d = 40 nm: asymptotic law 2.757e+06 cm2/Vs
mobility ratio 20 nm / 10 nm: 5.80
1/exp(-2qd) gain, 10 to 20 nm, q=2k_F: 1199.7
relaxation time, 10 nm: 3.952 ps
mean depth of thick channel: 10.20 nm
mobility with thickness: 3.149e+05 cm2/Vs
thickness / thin ratio: 3.04
barrier-permittivity ratio: 0.9752
gate above donors: 20 nm
gated / ungated mobility ratio: 1.082
minimum donor spacing / N^(-1/2): 0.6
structure factor at smallest q: 0.23
correlated / random mobility ratio: 3.67
4 K / zero-temperature mobility: 1.0025
remote-charge mobility, 300 K: 3.559e+05 cm2/Vs
phonon energy: 0.036 eV; fast permittivity: 10.9
polar-phonon estimate, 300 K: 1.01e+04 cm2/Vs
rms screened disorder: 3.57 meV
rms disorder / Fermi energy: 0.200
spacer field: 0.0701 MV/cm
rough breakdown field (input): 0.4 MV/cm
field / breakdown: 0.175
barrier height (input): 0.25 eV
tunnelling decay, flat barrier from band edge: 1.74e-06
Fermi energy / rough 1.5 eV gap: 0.0119
gate-stack permittivities HfO2, SiO2, Si: 20, 3.9, 11.7
gate stack at qd = 0.5: squared ratio 0.2108
uniform medium at same qd: 0.3679
all tests passed
```
